# How quantum capacitance adds to the equivalent oxide thickness of a channel

**Question**

I am stuck on this exercise: "Show that the degenerate quantum capacitance of a single-valley, spin-degenerate two-dimensional channel with effective mass 0.067 adds about 0.77 nm to the equivalent oxide thickness."

I know that a two-dimensional band has a constant density of states, but I don't see why it should act as a capacitor in series with the oxide. I also want to apply the result to a 10 nm GaAs well under 4 nm of Al₂O₃ grown by atomic layer deposition, with \(2\times10^{12}\ \mathrm{cm^{-2}}\) electrons at 300 K. Is 0.77 nm then the whole correction to the oxide?

**Answer**

The series connection follows from the energy needed to fill the band. The 0.77 nm is the density-of-states part of the correction. A well of finite width adds a separate electrostatic part, which is of similar size in your example.

**Density of states**

Take an electron sheet of zero thickness with one parabolic, isotropic subband of mass \(m=m_r m_0\), where \(m_0\) is the free-electron mass. In a periodic square of area \(A\), each allowed wavevector occupies an area \((2\pi)^2/A\) of \(k\)-space. With two spins per wavevector, filling a disc of radius \(k_F\) gives the sheet density

\[
n=\frac{2}{A}\,\frac{\pi k_F^2}{(2\pi)^2/A}=\frac{k_F^2}{2\pi}.
\]

The Fermi energy, measured from the subband bottom, is \(E_F=\hbar^2k_F^2/2m\). Substituting \(k_F^2=2mE_F/\hbar^2\),

\[
n=\frac{m}{\pi\hbar^2}E_F\equiv D\,E_F .
\]

For \(m_r=0.067\), \(D=2.799\times10^{13}\ \mathrm{eV^{-1}cm^{-2}}\). With \(g_v\) equivalent valleys, \(D\) would be \(g_v\) times larger.

**Why the capacitances are in series**

Let \(V\) be the gate voltage relative to the channel contact, with its origin shifted so that \(n=0\) at \(V=0\). Work function and fixed charge enter only this shift. Assume that all the electron charge is imaged on the gate and that electrons interact only through the mean electrostatic field.

At zero temperature the kinetic energy per area is

\[
\int_0^{E_F}E\,D\,dE=\frac{DE_F^2}{2}=\frac{n^2}{2D}.
\]

Adding the energy stored in the oxide, of capacitance \(C_{ox}\) per area, and subtracting the work done by the voltage source gives

\[
w(n)=\frac{n^2}{2D}+\frac{e^2n^2}{2C_{ox}}-eVn .
\]

The second derivative is positive, so the stationary point is a minimum:

\[
eV=\frac{n}{D}+\frac{e^2n}{C_{ox}} .
\]

The differential capacitance is \(C=e\,dn/dV\). Differentiating with respect to \(n\) and dividing by \(e^2\),

\[
\frac1C=\frac1e\frac{dV}{dn}=\frac{1}{e^2D}+\frac1{C_{ox}},
\qquad C_Q=e^2D=\frac{e^2m}{\pi\hbar^2}.
\]

Part of the applied voltage raises the Fermi level instead of appearing across the oxide. That part is the voltage across \(C_Q\).

**Conversion to thickness**

Equivalent oxide thickness (EOT) is the thickness of SiO₂ with the same capacitance: \(\mathrm{EOT}=\kappa_S\varepsilon_0/C\), with \(\kappa_S=3.9\). Multiplying the series law by \(\kappa_S\varepsilon_0\), and using \(C_{ox}=\kappa_{ox}\varepsilon_0/t_{ox}\),

\[
\mathrm{EOT}=\frac{\kappa_S}{\kappa_{ox}}t_{ox}+t_Q,
\qquad
t_Q=\frac{\kappa_S\varepsilon_0\pi\hbar^2}{e^2m_rm_0}.
\]

The Bohr radius is \(a_0=4\pi\varepsilon_0\hbar^2/(m_0e^2)\), so \(\pi\varepsilon_0\hbar^2/(m_0e^2)=a_0/4\). Therefore

\[
t_Q=\frac{\kappa_Sa_0}{4m_r}
=\frac{3.9\times0.05292\ \mathrm{nm}}{4\times0.067}
=0.770\ \mathrm{nm}.
\]

This is the required result. It corresponds to \(C_Q=4.48\ \mathrm{\mu F/cm^2}\). A lighter mass makes \(t_Q\) larger, because fewer states are available per unit energy.

For your oxide, with \(\kappa_{ox}\approx9\), the first term is \(3.9\times4/9=1.733\) nm. The zero-thickness total is 2.503 nm, and the capacitance is 30.8% below that of the oxide alone. Thinning the oxide leaves \(t_Q\) in place, so in this model \(C\) tends to \(C_Q\) as \(t_{ox}\to0\).

**What "degenerate" requires**

At temperature \(T\), with chemical potential \(\mu\) measured from the subband bottom,

\[
n=D\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}}
=DkT\ln\!\left(1+e^{\mu/kT}\right).
\]

Minimising the free energy replaces \(n/D\) by \(\mu(n)\) in the voltage balance, so \(C_Q=e^2dn/d\mu\). From the expression for \(n\), \(e^{\mu/kT}=e^{n/DkT}-1\), and hence

\[
\frac{dn}{d\mu}=D\,\frac{e^{\mu/kT}}{1+e^{\mu/kT}}
=D\left(1-e^{-n/DkT}\right),
\qquad
t_Q(T)=\frac{t_Q}{1-e^{-n/DkT}} .
\]

For \(n\gg DkT\) this returns 0.770 nm. In the opposite limit, \(n\ll DkT\), expanding the exponential gives \(t_Q(T)\approx\kappa_S\varepsilon_0kT/(e^2n)\). The mass has dropped out, and the term grows as the channel empties.

In your example \(n/DkT\approx2.76\), so \(t_Q(300\ \mathrm K)=0.822\) nm, about 7% above the degenerate value. At the same density and 77 K it is 0.770 nm. At 300 K the excess falls to 1% at \(n=DkT\ln101=3.34\times10^{12}\ \mathrm{cm^{-2}}\).

**The well has a thickness**

Put the oxide interface at \(z=0\), and let \(N(z)\) be the fraction of electrons between the interface and \(z\). With no field behind the well, Gauss's law says that the field at \(z\) is set by the charge beyond \(z\). The electron potential energy \(U\), taken as zero at the interface, therefore obeys

\[
\frac{dU}{dz}=c\,n\,[1-N(z)],\qquad c=\frac{e^2}{\kappa_{ch}\varepsilon_0}.
\]

For GaAs \(\kappa_{ch}\) is about 13; the calculation takes 12.9 as its input. Integrating by parts, with \(U(0)=0\) and \(N(L)=1\), gives the mean potential energy

\[
\langle U\rangle=\int_0^L N'U\,dz=\int_0^L(1-N)\frac{dU}{dz}\,dz=c\,n\,S,
\qquad S=\int_0^L(1-N)^2dz .
\]

If \(T_z\) is the mean kinetic energy of motion along \(z\), the layer energy per area is \(nT_z+\tfrac12cn^2S\). The factor ½ counts each pair of electrons once. At fixed \(n\) the wavefunction minimises this energy, so only the explicit \(n\) contributes to its derivative:

\[
\frac{d}{dn}\left(nT_z+\tfrac12cn^2S\right)=T_z+cnS=T_z+\langle U\rangle=E_1 .
\]

The subband energy \(E_1(n)\), measured from the band edge at the interface, thus joins the voltage balance, up to a constant shift of its origin:

\[
eV=E_1(n)+\mu(n)+\frac{e^2n}{C_{ox}},\qquad
t_{layer}=\frac{\kappa_S\varepsilon_0}{e^2}\frac{dE_1}{dn}.
\]

At low density the wavefunction is that of the flat hard-wall well. First-order perturbation theory then gives \(E_1(n)\approx E_1(0)+cnS\), so \(t_{layer}=(\kappa_S/\kappa_{ch})S\). With \(u=z/L\), \(N=u-\sin(2\pi u)/2\pi\). By mirror symmetry \((1-N)^2\) and \(N^2\) have the same integral:

\[
\frac SL=\int_0^1u^2du-\frac1\pi\int_0^1u\sin(2\pi u)\,du+\frac1{4\pi^2}\int_0^1\sin^2(2\pi u)\,du .
\]

The three terms are \(1/3\), \(1/(2\pi^2)\) and \(1/(8\pi^2)\), so

\[
t_{layer}=\frac{\kappa_S}{\kappa_{ch}}L\left(\frac13+\frac5{8\pi^2}\right)=1.20\ \mathrm{nm}\quad(L=10\ \mathrm{nm}).
\]

At your density, a self-consistent Schrödinger–Poisson solution for the hard-wall well gives 0.99 nm. The reduction has a definite cause. The wavefunction minimises \(T_z+\tfrac12cnS\), so a larger \(n\) puts more weight on \(S\) and cannot increase it. Stationarity also gives \(dT_z/dn=-\tfrac12cn\,dS/dn\), and therefore

\[
\frac{dE_1}{dn}=cS+\tfrac12cn\frac{dS}{dn}\le cS(n)\le cS(0).
\]

Physically, the gate field draws the charge towards the oxide. With the degenerate \(t_Q\), the total is now \(1.733+0.770+0.987=3.490\) nm.

The hard walls are an idealisation. With an oxide barrier of 2 to 3 eV, an oxide mass of 0.25 and an AlGaAs barrier of 0.25 eV behind the well, the wavefunction leaks out on both sides, and the layer term falls to about 0.8 nm. Less than 1% of the charge lies in the oxide itself. The main effect is that the wavefunction no longer has to vanish at the oxide interface, so the charge in the well sits closer to the gate. This outweighs the opposite effect of the back barrier.

**Corrections to the 0.77 nm itself**

*Nonparabolicity.* Use \(E(1+\alpha E)=\gamma\), where \(\gamma\) is the parabolic energy including confinement. At fixed confinement \(dn=D\,d\gamma\), so

\[
\frac{dn}{dE}=D(1+2\alpha E_F')=D\sqrt{1+4\alpha\gamma_F},
\]

where \(E_F'\) is the Fermi energy from the bulk band edge and \(\gamma_F\) is the value of \(\gamma\) there. I take the estimate \(\alpha=(1-m_r)^2/E_g=0.613\ \mathrm{eV^{-1}}\), with the input \(E_g=1.42\) eV for a gap of about 1.4 eV. For the flat well, \(\gamma_F=0.0561+0.0715=0.1276\) eV. The density of states rises by a factor 1.146, and the zero-temperature \(t_Q\) falls to about 0.67 nm.

*Exchange.* For an ideal sheet at zero temperature, the exchange energy of an electron at \(k_F\) is

\[
\mu_x=-\frac{e^2}{4\pi\kappa_{ch}\varepsilon_0}\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac{2\pi}{|\mathbf k-\mathbf k_F|}
=-\frac{e^2}{4\pi\kappa_{ch}\varepsilon_0}\frac{2k_F}{\pi}.
\]

In polar coordinates about \(\mathbf k_F\), the integral of \(1/|\mathbf k-\mathbf k_F|\) is the sum of chord lengths, \(\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=4k_F\). Since \(k_F=\sqrt{2\pi n}\), \(d\mu_x/dn=\mu_x/2n\), and the added thickness is

\[
t_x=\frac{\kappa_S\varepsilon_0}{e^2}\frac{d\mu_x}{dn}
=-\frac{\kappa_S}{4\pi\kappa_{ch}}\sqrt{\frac{2}{\pi n}}
\approx-0.14\ \mathrm{nm}.
\]

This estimate leaves out correlation, finite thickness and screening by the gate. Spreading the charge over the flat-well profile alone reduces the shift to about \(-0.06\) nm. Even that changes the digits of 0.77 nm, so they belong to the model, not to a device.

**Your device**

GaAs suits the exercise because its lowest conduction valley is single and nearly isotropic, with a mass near 0.067. The other material values here are rough. Among the effects sized, the zero-thickness assumption matters most: dropping it adds about 0.8 to 1 nm in the single-subband treatment, depending on the barriers. Interface traps can also matter, and their density depends strongly on surface preparation. A rough \(5\times10^{12}\ \mathrm{eV^{-1}cm^{-2}}\) is 18% of \(D\). If all these traps follow a slow signal, they add to \(D\) in the zero-thickness model and reduce \(t_Q\) to \(0.770/1.179\approx0.65\) nm. At 300 K, in the parabolic hard-wall well, the second subband and the higher L valleys would add about 3% and 1% of \(D\). The second-subband share is sensitive to the barriers: with a 0.25 eV barrier behind the well the subbands lie closer together, and with an oxide barrier of 2 to 3 eV it rises to roughly 17 to 19% when the subbands are filled self-consistently. A single-subband treatment is then only approximate: at 300 K it overestimates the sum of the density-of-states and layer terms by about 0.1 nm. The oxide field from the channel charge is 0.40 MV/cm, well below a rough breakdown field of 7 MV/cm. A tunnelling estimate with a 2 eV oxide barrier gives a leakage of order \(10^{-5}\ \mathrm{A/cm^2}\). It depends exponentially on the assumed barrier and mass: a 3 eV barrier lowers it by about three orders of magnitude.

These corrections were estimated one at a time and should not simply be summed. For your well, use 0.77 nm for the ideal degenerate density-of-states term and count the layer term separately. The numerical output lists the main inputs and intermediate values; the figures for finite barriers and for exchange with spread-out charge are separate estimates.

## Calculated quantities

```
Effective mass ratio: 0.067
SiO2 reference permittivity: 3.9
Al2O3 permittivity (rough): 9.0
GaAs permittivity (rough): 12.9
Al2O3 thickness: 4.0 nm
Well width: 10.0 nm
Sheet density: 2.00e+12 cm^-2
Temperature: 300 K
Bohr radius: 0.05292 nm
Density of states: 2.799e+13 eV^-1 cm^-2
Quantum capacitance: 4.484 uF/cm^2
Quantum EOT t_Q, formula: 0.7701 nm
Quantum EOT, counted states: 0.7703 nm
Oxide EOT: 1.733 nm
Oxide EOT + t_Q: 2.503 nm
Total EOT, energy minimisation: 2.503 nm
Capacitance lost to t_Q: 30.8 %
Fermi energy at T=0: 0.0715 eV
Thermal energy kT: 0.0259 eV
Chemical potential at 300 K: 0.0698 eV
t_Q at 300 K: 0.8219 nm
t_Q at 77 K: 0.7701 nm
Density for 1% thermal excess, 300 K: 3.34e+12 cm^-2
Layer EOT, undistorted well formula: 1.199 nm
Layer EOT, numerical low density: 1.199 nm
Layer EOT, self-consistent: 0.987 nm
Oxide + t_Q + layer EOT: 3.490 nm
Subband energy, flat well: 0.0561 eV
Subband energy, self-consistent: 0.1569 eV
Subband spacing, self-consistent: 0.1636 eV
Bulk gap (rough): 1.42 eV
Nonparabolicity alpha: 0.613 eV^-1
Nonparabolic DOS factor: 1.146
t_Q with nonparabolicity, T=0: 0.672 nm
Exchange EOT, ideal sheet T=0: -0.136 nm
Second-subband DOS share vs D: 2.58 %
L-valley offset (rough): 0.29 eV
L longitudinal mass (rough): 1.9
L transverse mass (rough): 0.075
L-valley DOS share vs D: 0.95 %
Trap density (rough): 5.0e+12 eV^-1 cm^-2
Trap density / D: 17.9 %
Oxide field: 0.402 MV/cm
Breakdown field (rough): 7.0 MV/cm
Oxide field / breakdown: 5.7 %
Oxide band offset (rough): 2.0 eV
Oxide tunnelling mass (rough): 0.25
WKB transmission: 2.6e-12
Leakage estimate: 2.3e-05 A/cm^2
```
